**Log-convex retention from independent traps**

The program tests the result that independent single-electron traps with constant emission rates $e_i$ give a mean signal $V(t)=\sum_i a_i e^{-e_i t}$, $a_i\ge0$, whose fractional loss rate $r=-V'/V$ never rises. It asserts that the joint master equation of three traps reproduces this sum, that the curvature of $\ln V$ equals the signal-weighted variance of the rates, and that randomly chosen triples of readings obey the bound. It also asserts that delayed escape, a two-electron trap with a fast second emission, fixed opposite charge and sufficiently fast rate increases can make $r$ rise. For a model silicon-nitride cell, the output shows $r$ falling from $2.7\times10^{-2}$ to $4.4\times10^{-10}$ per second between 1 s and $10^8$ s, while the fractional loss rate per decade grows from 6.3% to 10.2%. The field of the stored charge changes the final shift by −16 mV in a mean-field simulation. Random emission in single cells with 90 initial electrons gives a false rise in 36% of cases for the chosen readings, and the estimate for a three-standard-deviation result is 73 pooled cells.

## Numerical check

```python
"""
Result under test: if single-electron traps empty independently, irreversibly
and at constant rates e_i, the mean signal V(t) = sum_i a_i exp(-e_i t), a_i >= 0,
has convex ln V, so the fractional loss rate r = -V'/V never rises; r' = -Var(e).
V: threshold shift from the neutral level; a_i: initial signal of trap i;
Var: variance of the rates weighted by the signal that remains at time t.
Example: electrons in silicon nitride tunnel through a thin oxide to silicon.
Lengths are in nm, energies in eV, times in s, potentials in V.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm

rng = np.random.default_rng(1)

# ---- Joint master equation of three traps, correlated initial filling ----
trap_rates = np.array([0.3, 1.1, 2.7])
trap_weights = np.array([1.0, 0.6, 1.7])
configs = np.array([[(c >> i) & 1 for i in range(3)] for c in range(8)])
generator = np.zeros((8, 8))
for c in range(8):
    for i in range(3):
        if configs[c, i]:
            generator[c - 2**i, c] += trap_rates[i]
            generator[c, c] -= trap_rates[i]
start = rng.random(8)
start /= start.sum()
for time in (0.2, 1.0, 3.0):
    joint_mean = (configs @ trap_weights) @ expm(generator * time) @ start
    sum_of_decays = np.sum(trap_weights * (start @ configs)
                           * np.exp(-trap_rates * time))
    assert abs(joint_mean - sum_of_decays) < 1e-11

# ---- Curvature of ln V equals the weighted variance of the rates ----
for trial in range(5):
    amp = rng.random(6) + 0.1
    rate = 10**rng.uniform(-1, 1, 6)

    def log_signal(t):
        return mp.log(mp.fsum(mp.mpf(float(a)) * mp.exp(-mp.mpf(float(e)) * t)
                              for a, e in zip(amp, rate)))
    curvature = float(mp.diff(log_signal, mp.mpf("0.7"), 2))
    share = amp * np.exp(-rate * 0.7)
    share /= share.sum()
    variance = share @ (rate - share @ rate)**2
    assert abs(curvature - variance) < 1e-6 * (1 + variance)

# ---- Three readings with unequal spacing ----
for trial in range(2000):
    amp = rng.random(10)
    rate = 10**rng.uniform(-3, 2, 10)
    t = np.cumsum(10**rng.uniform(-2, 1, 3))
    logs = np.log(np.exp(-np.outer(t, rate)) @ amp)
    mean_rates = -np.diff(logs) / np.diff(t)
    assert mean_rates[1] <= mean_rates[0] + 1e-10

# ---- Rates that change in time: r' = <de/dt> - Var(e) ----
def changing_rates(base, slope):
    """Return <de/dt>, Var(e) and r' by finite differences, at t = 1 s."""
    base, slope = np.array(base), np.array(slope)
    h = 0.01
    sol = solve_ivp(lambda t, p: -(base + slope * t) * p, (0, 1 + h),
                    np.ones(len(base)), method="DOP853", rtol=1e-12,
                    atol=1e-14, max_step=0.02, t_eval=[1 - h, 1.0, 1 + h])
    logs = np.log(sol.y.sum(axis=0))
    r_slope = -(logs[0] - 2 * logs[1] + logs[2]) / h**2
    share = sol.y[:, 1] / sol.y[:, 1].sum()
    now = base + slope
    mean_slope = share @ slope
    spread = share @ (now - share @ now)**2
    assert abs(r_slope - (mean_slope - spread)) < 1e-3
    return mean_slope, spread, r_slope

ramp_wins = changing_rates([1.0, 1.5], [0.3, 0.4])
spread_wins = changing_rates([0.2, 3.0], [0.05, 0.10])
assert ramp_wins[2] > 0 > spread_wins[2]

# ---- Processes outside the model, from their own master equations ----
def chain_loss_rate(first, second, signal, t):
    """Irreversible chain state 0 -> 1 -> 2; loss rate of the mean signal."""
    gen = np.array([[-first, 0, 0], [first, -second, 0], [0, second, 0.0]])
    p = expm(gen * t) @ np.array([1.0, 0, 0])
    return -(np.array(signal) @ gen @ p) / (np.array(signal) @ p)

cases = {
    "second trap, rates 1 and 1 /s": (1, 1, (1, 1, 0)),
    "two-electron trap, 1 then 2 /s": (1, 2, (2, 1, 0)),
    "two-electron trap, 4 then 1 /s": (4, 1, (2, 1, 0)),
    "fixed opposite charge 0.3, rate 1 /s": (1, 0, (0.7, -0.3, -0.3)),
}
case_rates = {}
for name, (first, second, signal) in cases.items():
    values = [chain_loss_rate(first, second, signal, t)
              for t in np.linspace(0.1, 1.0, 10)]
    direction = -1 if name.startswith("two-electron trap, 4") else 1
    assert np.all(direction * np.diff(values) > 0)
    case_rates[name] = (values[0], values[-1])
for a, b in ((1, 2), (4, 1), (3, 2)):
    h = 1e-5
    slope0 = (chain_loss_rate(a, b, (2, 1, 0), h)
              - chain_loss_rate(a, b, (2, 1, 0), 0)) / h
    assert abs(slope0 - a * (2 * b - a) / 4) < 1e-3

# ---- Example: thin-oxide nitride cell, rough typical parameters ----
d_tunnel, d_nitride, d_block = 2.0, 6.0, 5.0
eps_ox, eps_nit = 3.9, 7.5
mass_ox, mass_nit = 0.42, 0.40            # in electron masses
depth = 1.8                               # below nitride conduction band
step_ox_nit, step_nit_si = 1.05, 2.10     # conduction-band offsets
attempt = 1e13                            # 1/s
density = 6e18 * 1e-21                    # filled traps, 1/nm^3
side = 50.0                               # cell edge
wave = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
q_eps = const.e / const.epsilon_0 * 1e9   # V nm
k_ox = wave * np.sqrt(mass_ox * (depth + step_ox_nit))
k_nit = wave * np.sqrt(mass_nit * depth)

n_grid = 240
dx = d_nitride / n_grid
x = (np.arange(n_grid) + 0.5) * dx        # distance from the tunnel oxide

def gate_lever(pos):
    return (d_nitride - pos) / eps_nit + d_block / eps_ox

weight = q_eps * density * gate_lever(x) * dx
rate_front = attempt * np.exp(-2 * k_ox * d_tunnel)
emission = rate_front * np.exp(-2 * k_nit * x)

def shift(t):
    return np.sum(weight * np.exp(-emission * t))

def moment(t, power):
    return np.sum(weight * emission**power * np.exp(-emission * t))

times = [1.0, 1e2, 1e4, 1e6, 1e8]
shifts = np.array([shift(t) for t in times])
loss_rates = np.array([moment(t, 1) / shift(t) for t in times])
per_decade = np.log(10) * np.array(times) * loss_rates
interval_rates = -np.diff(np.log(shifts)) / np.diff(times)
assert np.all(np.diff(loss_rates) < 0) and np.all(np.diff(interval_rates) < 0)
assert np.all(np.diff(per_decade) > 0)
for t, r in zip(times, loss_rates):
    h = 1e-3 * t
    numeric = -(np.log(shift(t + h)) - np.log(shift(t - h))) / (2 * h)
    assert abs(numeric / r - 1) < 1e-4

# Logarithmic decay law against the sum over traps
t_mid = 1e6
x_front = (np.log(rate_front * t_mid) + np.euler_gamma) / (2 * k_nit)
log_slope = q_eps * density * gate_lever(x_front) / (2 * k_nit)
h = 1e-3
log_slope_sum = -(shift(t_mid * np.exp(h)) - shift(t_mid * np.exp(-h))) / (2 * h)
assert abs(log_slope_sum / log_slope - 1) < 1e-4

# Wrongly subtracted constant that turns a falling r into a rising one
false_zero = shift(t_mid) - moment(t_mid, 1)**2 / moment(t_mid, 2)

def apparent_curvature(offset):
    logs = [np.log(shift(t_mid * f) - offset) for f in (0.99, 1.0, 1.01)]
    return logs[0] - 2 * logs[1] + logs[2]

assert apparent_curvature(0.99 * false_zero) > 0
assert apparent_curvature(1.01 * false_zero) < 0

# ---- Neglected effect: the field of the stored charge changes the rates ----
total_lever = d_tunnel / eps_ox + d_nitride / eps_nit + d_block / eps_ox
s_ox = (np.arange(20) + 0.5) * d_tunnel / 20
path = np.tril(np.ones((n_grid, n_grid)), -1) + 0.5 * np.eye(n_grid)

def rates_in_field(filled, strength):
    """Semiclassical tunnelling rates; both electrodes at equal potential."""
    displacement = np.sum(weight * filled) / total_lever
    enclosed = q_eps * density * dx * (path @ filled)
    phi = strength * dx * (path @ ((displacement - enclosed) / eps_nit))
    field_ox = strength * displacement / eps_ox
    barrier = np.clip(depth - phi[:, None] + phi[None, :], 0, None)
    action = np.sqrt(mass_nit) * np.sum(path * np.sqrt(barrier), axis=1) * dx
    barrier = np.clip(depth + step_ox_nit - phi[:, None]
                      - field_ox * s_ox[None, :], 0, None)
    action += np.sqrt(mass_ox) * np.mean(np.sqrt(barrier), axis=1) * d_tunnel
    return attempt * np.exp(-2 * wave * action)

def simulate(steps_per_decade, strength):
    grid = np.logspace(-6, 8, 14 * steps_per_decade + 1)
    filled, previous, history = np.ones(n_grid), 0.0, []
    for t in grid:
        filled = filled * np.exp(-rates_in_field(filled, strength)
                                 * (t - previous))
        previous = t
        history.append(np.sum(weight * filled))
    return grid, np.array(history)

assert abs(simulate(5, 0.0)[1][-1] - shifts[-1]) < 1e-9
grid, with_field = simulate(40, 1.0)
assert abs(simulate(20, 1.0)[1][-1] - with_field[-1]) < 2e-3
late = grid >= 1.0
field_loss = -np.diff(np.log(with_field[late])) / np.diff(grid[late])
assert np.all(np.diff(field_loss) < 0)
initial_field = np.sum(weight) / total_lever / eps_ox * 10   # MV/cm
speedup = np.interp(2.0, x, rates_in_field(np.ones(n_grid), 1.0) / emission)

# ---- Other neglected effects over the longest time ----
t_end = times[-1]
kT = {T: const.k * T / const.e for T in (300, 358)}
thermal = {T: attempt * np.exp(-depth / kT[T]) * t_end for T in kT}
shallow = {T: kT[T] * np.log(attempt * t_end) for T in kT}
above_si = step_nit_si - depth
back_flow = {T: np.exp(-above_si / kT[T]) for T in kT}
gate_loss = attempt * np.exp(-2 * k_ox * d_block) * t_end
neighbour = float(mp.gamma(mp.mpf(4) / 3)) * (3 / (4 * np.pi * density))**(1 / 3)
hop_rate = attempt * np.exp(-2 * k_nit * neighbour)
hop_activation = kT[300] * np.log(hop_rate * t_end)

# ---- Counting noise: random emission instants in single cells ----
electrons = int(round(density * side**2 * d_nitride))
n_cells = 20000
pos = rng.uniform(0, d_nitride, (n_cells, electrons))
leave = rng.exponential(size=pos.shape) / (rate_front * np.exp(-2 * k_nit * pos))
single = q_eps * gate_lever(pos) / side**2
read_times = (1e6, 2e6, 3e6)
cell = np.array([np.sum(single * (leave > t), axis=1) for t in read_times])
means = np.array([shift(t) for t in read_times])
assert np.all(abs(cell.mean(axis=1) - means)
              < 5 * cell.std(axis=1) / np.sqrt(n_cells))

def false_rise(v):
    return np.mean(v[0] * v[2] < v[1]**2 * (1 - 1e-12))

single_false = false_rise(cell)
convexity = np.log(means[0] * means[2] / means[1]**2)
noise = np.std(cell[0] / means[0] - 2 * cell[1] / means[1] + cell[2] / means[2])
pool = int(np.ceil((3 * noise / convexity)**2))
groups = n_cells // pool
pooled = cell[:, :groups * pool].reshape(3, groups, pool).mean(axis=2)
assert false_rise(pooled) < 0.02 < single_false

# ---- Output ----
print("Loss rate r at 0.1 s and 1.0 s outside the model (1/s):")
for name, (early, later) in case_rates.items():
    print(f"  {name}: {early:.3f}, {later:.3f}")
print("Changing rates at 1 s: <de/dt>, Var(e), r' (1/s^2):")
print("  ramp wins:   %.4f, %.4f, %.4f" % ramp_wins)
print("  spread wins: %.4f, %.4f, %.4f" % spread_wins)
print(f"Tunnel oxide, nitride, blocking oxide: "
      f"{d_tunnel}, {d_nitride}, {d_block} nm")
print(f"Relative permittivity oxide, nitride: {eps_ox}, {eps_nit}")
print(f"Tunnelling mass oxide, nitride: {mass_ox}, {mass_nit} m_e")
print(f"Trap depth {depth} eV; oxide-nitride offset {step_ox_nit} eV")
print(f"Nitride-silicon offset {step_nit_si} eV")
print(f"Trap level above silicon band edge: {above_si:.2f} eV")
print(f"Filled-trap density {density * 1e21:.1e} /cm3; attempt {attempt:.0e} /s")
print(f"Decay constants kappa oxide, nitride: {k_ox:.3f}, {k_nit:.3f} /nm")
print(f"Emission rate e_0 at the oxide interface: {rate_front:.3e} /s")
print(f"Initial threshold shift: {np.sum(weight):.4f} V")
print("Time (s), shift (V), r (1/s), fractional loss rate per decade (%):")
for t, v, r, d in zip(times, shifts, loss_rates, per_decade):
    print(f"  {t:.0e}, {v:.4f}, {r:.3e}, {100 * d:.2f}")
print("Mean loss rates between these readings (1/s):")
print("  " + ", ".join(f"{v:.3e}" for v in interval_rates))
print(f"Front position x_f at 1e6 s: {x_front:.3f} nm")
print(f"Loss per e-fold of time at 1e6 s: {1e3 * log_slope:.2f} mV")
print(f"Loss per decade at 1e6 s: {1e3 * np.log(10) * log_slope:.2f} mV")
print(f"Wrong zero needed for false rise at 1e6 s: {false_zero:.4f} V")
print(f"Initial tunnel-oxide field: {initial_field:.2f} MV/cm")
print(f"Own-field rate factor at 2 nm, initially: {speedup:.2f}")
print(f"Shift at 1e8 s with own field: {with_field[-1]:.4f} V")
print(f"Change due to own field: {1e3 * (with_field[-1] - shifts[-1]):.1f} mV")
for T in kT:
    print(f"{T} K: zero-field thermal emissions per trap in 1e8 s: {thermal[T]:.1e}")
    print(f"{T} K: zero-field depth giving one emission in 1e8 s: {shallow[T]:.2f} eV")
    print(f"{T} K: return/emission, Fermi level at band edge: {back_flow[T]:.1e}")
print(f"Zero-field gate-side emissions per interface trap in 1e8 s: {gate_loss:.1e}")
print(f"Mean nearest-neighbour trap distance in bulk nitride: {neighbour:.2f} nm")
print(f"Hop rate at that distance, no activation: {hop_rate:.1e} /s")
print(f"Activation for one such hop in 1e8 s at 300 K: {hop_activation:.2f} eV")
print(f"Cell edge {side:.0f} nm; stored electrons initially: {electrons}")
print(f"False rise in single cells at 1, 2, 3e6 s: {100 * single_false:.0f} %")
print(f"Cells to pool for three standard deviations: {pool}")
print("all assertions hold")
```

Printed output:

```
Loss rate r at 0.1 s and 1.0 s outside the model (1/s):
  second trap, rates 1 and 1 /s: 0.091, 0.500
  two-electron trap, 1 then 2 /s: 0.568, 0.860
  two-electron trap, 4 then 1 /s: 1.811, 1.073
  fixed opposite charge 0.3, rate 1 /s: 1.496, 5.420
Changing rates at 1 s: <de/dt>, Var(e), r' (1/s^2):
  ramp wins:   0.3366, 0.0835, 0.2531
  spread wins: 0.0528, 0.4293, -0.3765
Tunnel oxide, nitride, blocking oxide: 2.0, 6.0, 5.0 nm
Relative permittivity oxide, nitride: 3.9, 7.5
Tunnelling mass oxide, nitride: 0.42, 0.4 m_e
Trap depth 1.8 eV; oxide-nitride offset 1.05 eV
Nitride-silicon offset 2.1 eV
Trap level above silicon band edge: 0.30 eV
Filled-trap density 6.0e+18 /cm3; attempt 1e+13 /s
Decay constants kappa oxide, nitride: 5.605, 4.347 /nm
Emission rate e_0 at the oxide interface: 1.832e+03 /s
Initial threshold shift: 1.0957 V
Time (s), shift (V), r (1/s), fractional loss rate per decade (%):
  1e+00, 0.8918, 2.742e-02, 6.31
  1e+02, 0.7812, 3.017e-04, 6.95
  1e+04, 0.6747, 3.362e-06, 7.74
  1e+06, 0.5723, 3.810e-08, 8.77
  1e+08, 0.4739, 4.415e-10, 10.17
Mean loss rates between these readings (1/s):
  1.337e-03, 1.480e-05, 1.663e-07, 1.905e-09
Front position x_f at 1e6 s: 2.520 nm
Loss per e-fold of time at 1e6 s: 21.80 mV
Loss per decade at 1e6 s: 50.21 mV
Wrong zero needed for false rise at 1e6 s: 0.5507 V
Initial tunnel-oxide field: 1.08 MV/cm
Own-field rate factor at 2 nm, initially: 2.58
Shift at 1e8 s with own field: 0.4575 V
Change due to own field: -16.4 mV
300 K: zero-field thermal emissions per trap in 1e8 s: 5.8e-10
300 K: zero-field depth giving one emission in 1e8 s: 1.25 eV
300 K: return/emission, Fermi level at band edge: 9.1e-06
358 K: zero-field thermal emissions per trap in 1e8 s: 4.6e-05
358 K: zero-field depth giving one emission in 1e8 s: 1.49 eV
358 K: return/emission, Fermi level at band edge: 6.0e-05
Zero-field gate-side emissions per interface trap in 1e8 s: 4.5e-04
Mean nearest-neighbour trap distance in bulk nitride: 3.05 nm
Hop rate at that distance, no activation: 3.1e+01 /s
Activation for one such hop in 1e8 s at 300 K: 0.56 eV
Cell edge 50 nm; stored electrons initially: 90
False rise in single cells at 1, 2, 3e6 s: 36 %
Cells to pool for three standard deviations: 73
all assertions hold
```
